APPENDIX. Layering at the free surface of a liquid metal: the thermal factor in the distorted-crystal model

1. Model and conventions

The z axis points into the liquid, and q is the wavevector transfer along z. Scattering is treated in the single-scattering (Born) approximation. R is the specular reflectivity of the surface and R_F that of an ideally sharp step with the same bulk electron density ρ_∞. For a laterally uniform profile ρ(z),

R/R_F = |Φ(q)|², Φ(q) = (1/ρ_∞) ∫ (dρ/dz) exp(iqz) dz.

The distorted-crystal model builds the profile from Gaussian layers n = 0, 1, 2, … at the depths nd:

ρ(z)/ρ_∞ = Σ_n d/(σ_n √(2π)) · exp[−(z − nd)²/(2σ_n²)], σ_n² = σ₀² + nσ̄².

The widths describe the electron density itself, so no separate atomic form factor appears. Each layer carries the electrons of a bulk slab of thickness d.

Integration by parts turns the derivative into a factor −iq, and the Fourier integral of layer n is d exp(iqnd) exp(−q²σ_n²/2). Hence

Φ(q) = −iqd exp(−q²σ₀²/2) Σ_n [exp(iqd − q²σ̄²/2)]ⁿ.

For q > 0 and σ̄ > 0 the bracket has a modulus below 1, and the geometric series gives

|Φ(q)| = qd exp(−q²σ₀²/2) / |1 − exp(iqd − q²σ̄²/2)|.

With g = exp(−q²σ̄²/2), the squared modulus of the denominator is 1 − 2g cos(qd) + g². As q → 0 the denominator tends to qd in modulus, so |Φ| → 1.

Capillary waves move the whole stack of layers by a height h(x, y). They are taken as small-slope, classical waves, independent of the intrinsic profile, with surface tension γ and without gravity. Let q_res be the radius of the detector acceptance in the in-plane wavevector transfer, and q_max the upper cutoff of the waves. By convention, waves with wavevectors k between q_res and q_max remove intensity from the accepted beam, and longer waves leave it inside the acceptance. Below, h contains the waves between these two limits.

The numbers refer to a model surface of liquid tin at 520 K, with q_res = 0.02 Å⁻¹. The model parameters are all assumed: d = 2.8 Å, σ₀ = 0.3 Å, σ̄ = 0.4 Å, γ = 0.55 N/m and q_max = 1 Å⁻¹. The results are therefore those of the model. The wavevector of the layer spacing is q₁ = 2π/d = 2.24 Å⁻¹.

2. An attempt that is WRONG

This section contains a deliberate error, and its final formula must not be used.

The energy of a surface wave follows from the added area. Write h as a Fourier sum over an area A, with amplitudes h_k. The energy is (γA/2) Σ k²|h_k|², and equipartition gives ⟨|h_k|²⟩ = k_BT/(γAk²). Summing over the waves between q_res and q_max gives

σ_cw² = ⟨h²⟩ = ∫ [k_BT/(γk²)] d²k/(2π)² = [k_BT/(2πγ)] ln(q_max/q_res).

In the model σ_cw = 0.902 Å.

A displacement h multiplies the reflected wave by exp(iqh). Since h is a sum of independent Gaussian modes, it is Gaussian, and

⟨exp(iqh)⟩ = exp(−q²σ_cw²/2).

The waves therefore weaken the reflected intensity by this factor:

[WRONG] R/R_F = |Φ(q)|² exp(−q²σ_cw²/2).

Inserting σ_cw² turns the thermal factor into a power of the acceptance:

[WRONG] R/R_F = |Φ(q)|² (q_res/q_max)^η′, η′ = k_BTq²/(4πγ).

At q₁ the attempt gives R/R_F = 29.5.

3. The symptom

The accepted coherent beam is determined by the profile averaged over h. That average convolves each Gaussian layer with a Gaussian of variance σ_cw². Variances add under convolution, so the averaged profile again has the form of Section 1, with

σ₀² replaced by σ₀² + σ_cw², and σ̄ and d unchanged.

The same surface can thus be described in two ways. In the first, the layers have the intrinsic width and the waves enter through a separate factor. In the second, the layers already have the larger width and no separate factor is left. Both descriptions must give the same reflectivity.

The formula of Section 2 fails this requirement. The first description gives 29.5 at q₁. The second uses |Φ|² alone, with the larger width, and gives 3.81. One averaged profile has received two reflectivities, so the thermal factor is wrong.

The mismatch also shows its own size. Moving σ_cw² into σ₀² changes |Φ|² by exp(−q²σ_cw²), whereas the separate factor was exp(−q²σ_cw²/2). The exponent of the separate factor is too small by a factor of 2.

4. The faulty line

The error is in the sentence "The waves therefore weaken the reflected intensity by this factor." The preceding line is correct: ⟨exp(iqh)⟩ = exp(−q²σ_cw²/2). This is the average of a phase factor, however, and it multiplies the amplitude. The intensity requires its squared modulus.

The layer widths obey the same rule. Each layer contributes exp(−q²σ_n²/2) to Φ, and the common factor exp(−q²σ₀²/2) becomes exp(−q²σ₀²) in |Φ|². The attempt squared the intrinsic factor and left the thermal factor unsquared.

5. The mended derivation

For a stack displaced by h, the amplitude relative to that of the sharp step is Φ(q) exp(iqh). Because h is independent of the intrinsic profile, the coherent amplitude is

⟨Φ(q) exp(iqh)⟩ = Φ(q) ⟨exp(iqh)⟩.

The average over the Gaussian distribution of h follows by completing the square:

⟨exp(iqh)⟩ = ∫ exp(iqh) exp[−h²/(2σ_cw²)] dh / (σ_cw √(2π)) = exp(−q²σ_cw²/2).

The squared modulus of the complete amplitude is

R/R_F = |Φ(q)|² exp(−q²σ_cw²).

Written out in full, the result is

R/R_F = (qd)² exp[−q²(σ₀² + σ_cw²)] / [1 − 2g cos(qd) + g²], g = exp(−q²σ̄²/2).

The widths σ₀ and σ_cw now enter through the sum of their squares, as the two descriptions in Section 3 require.

With the height variance of Section 2, the thermal factor becomes

exp(−q²σ_cw²) = (q_res/q_max)^η, η = k_BTq²/(2πγ).

This power law also fixes the diffuse scattering. Let q_xy be the in-plane wavevector transfer. Widening the acceptance from q_xy to q_xy + dq_xy adds a ring of area 2πq_xy dq_xy. Differentiating the accepted fraction and dividing by the ring area gives the fraction per unit area,

[η/(2πq_xy²)] (q_xy/q_max)^η,

which varies as q_xy^(η−2). At q₁ the model has η = 1.05, so the diffuse intensity falls with increasing q_xy.

The layering peak lies near q₁. There cos(qd) = 1, and

|Φ(q₁)|² = 4π² exp(−q₁²σ₀²) / (1 − g₁)², g₁ = exp(−q₁²σ̄²/2).

The logarithmic slope of the reflectivity ratio at this point is

d ln(R/R_F)/dq = 2/q₁ − 2q₁(σ₀² + σ_cw²) − 2q₁σ̄²g₁/(1 − g₁).

For the model parameters the slope is negative, so the ratio is already falling at q₁. The maximum between 3q₁/4 and 5q₁/4 lies at 2.197 Å⁻¹, below q₁. As σ̄ → 0 with the other widths fixed, g₁ → 1, the height at q₁ grows without bound, and the peak contracts onto 2π/d.

6. Size of the error for the model of liquid tin

Dividing the wrong result by the correct one gives

(R/R_F)_wrong / (R/R_F)_correct = exp(q²σ_cw²/2).

The error grows with q. Three wavevectors show this:

q/q₁ ; q in Å⁻¹ ; correct R/R_F ; wrong R/R_F ; wrong/correct
1/2 ; 1.12 ; 0.874 ; 1.46 ; 1.67
3/4 ; 1.68 ; 1.05 ; 3.33 ; 3.16
1 ; 2.24 ; 3.81 ; 29.5 ; 7.74

At q₁ the correct ratio is 3.81, and the attempt overstates it by a factor of 7.74. The attempt also moves the maximum to 2.216 Å⁻¹, closer to q₁ than the correct maximum.

The error takes another form when reflectivity data are used to find the intrinsic width. Suppose the data follow the correct formula, and the wrong formula is fitted to them with d, σ̄ and σ_cw held at their true values. Equating the exponents gives the apparent width

σ₀,app² = σ₀² + σ_cw²/2.

This relation does not contain q. The wrong formula therefore reproduces the whole curve, and the quality of the fit at one acceptance cannot reveal the error. In the model the fit returns σ₀,app = 0.705 Å instead of 0.3 Å.

A second acceptance exposes it. With q_res reduced to 0.005 Å⁻¹ and the liquid unchanged, σ_cw rises to 1.05 Å, and the same fit returns σ₀,app = 0.800 Å. An intrinsic width cannot depend on the detector acceptance. The correct formula returns σ₀ = 0.3 Å in both cases.

The surface tension is affected as well. If η is read from the diffuse power law and inserted into the wrong relation η′ = k_BTq²/(4πγ), the inferred tension is γ/2. For the model this is 0.275 N/m instead of 0.55 N/m.